**Steady oxide thickness from self-limiting growth and constant dissolution**

The program examines an oxide film of thickness x that grows at the rate R0 exp(-x/L) and dissolves at the constant rate k. Here R0 is the oxidation rate extrapolated to zero thickness, L is the thickness over which that rate falls by a factor e, and g is the wafer thickness consumed per unit of oxide thickness formed. For R0 > k > 0 the steady thickness is L ln(R0/k), and small deviations decay with the time L/k. The program asserts that this thickness agrees with a numerical root of the balance, and that the closed-form histories, arrival times and oxide totals agree with numerical integration from a bare surface and from a 1.5 nm film. It also asserts the logarithmic growth law without dissolution, the shifts on doubling either rate, and the behaviour at R0 = k and R0 < k, the last with a stepwise ledger that cannot remove more oxide than is present. With the chosen model parameters, the output shows a steady film of 0.79 nm, a relaxation time of 0.75 min and a continuing wafer recession of 0.09 nm/min. When R0 is lowered to 0.1 nm/min, half of k, that film is stripped in 4.49 min; direct attack on the bare wafer is not included in the model.

## Numerical check

```python
"""Steady chemical oxide in an ammonia-peroxide bath.

Result under test: if oxide of thickness x grows at R0*exp(-x/L) and
dissolves at the constant rate k, with R0 > k > 0, then x tends to
L*ln(R0/k) from every starting thickness.

Symbols (lengths in nm, times in min):
  L   thickness over which the oxidation rate falls by a factor e
  R0  oxidation rate extrapolated to zero thickness (oxide nm/min)
  k   dissolution rate (oxide nm/min)
  g   wafer thickness consumed per unit oxide thickness formed
All parameter values are round model choices, not material data.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

L, R0, k, g = 0.15, 40.0, 0.2, 0.45
thick_start = 1.5
band = 0.01
clean_time = 10.0
settle_time = 20.0
R0_depleted = 0.1


def net_rate(x, growth, loss):
    return growth * np.exp(-x / L) - loss


def integrate(x0, growth, loss, t_end, times=None, target=None):
    """Integrate film thickness and total oxide formed from the balance."""
    def rhs(t, y):
        formed = growth * np.exp(-y[0] / L)
        return [formed - loss, formed]

    events = None
    if target is not None:
        def events(t, y):
            return y[0] - target
        events.terminal = True
    sol = solve_ivp(rhs, (0.0, t_end), [x0, 0.0], method="DOP853",
                    t_eval=times, events=events, rtol=1e-11, atol=1e-13,
                    max_step=0.05)
    assert sol.success
    return sol


def thickness(t, x0, growth, loss):
    ratio = growth / loss
    return L * np.log(ratio + (np.exp(x0 / L) - ratio)
                      * np.exp(-loss * t / L))


def steady_root(growth, loss):
    return brentq(net_rate, 0.0, 5.0, args=(growth, loss), xtol=1e-14)


ratio = R0 / k
x_s = L * np.log(ratio)
tau = L / k

# Steady thickness: numerical root of the balance against the logarithm.
root = steady_root(R0, k)
assert abs(root - x_s) < 1e-11

# Stability slope by central difference at the numerical root.
h = 1e-5
slope = (net_rate(root + h, R0, k) - net_rate(root - h, R0, k)) / (2 * h)
assert abs(slope + 1 / tau) < 1e-6

# Full histories from both sides of the steady thickness.
times = np.array([0.01, 0.1, 0.5, 1.0, 2.0, 4.0, 6.0, 7.0, clean_time])
histories = {}
for x0 in (0.0, thick_start):
    sol = integrate(x0, R0, k, clean_time, times=times)
    histories[x0] = sol.y
    assert np.max(np.abs(sol.y[0] - thickness(times, x0, R0, k))) < 1e-7
    # Oxide formed is integrated separately from the growth term alone.
    ledger = thickness(times, x0, R0, k) - x0 + k * times
    assert np.max(np.abs(sol.y[1] - ledger)) < 1e-7
    # After more than 25 relaxation times both starts must have settled.
    settled = integrate(x0, R0, k, settle_time, times=[settle_time])
    assert abs(settled.y[0][-1] - root) < 1e-7

# Late decay time read from the integrated history; the remaining
# nonlinear correction is of relative size about 1e-4.
gap = root - histories[0.0][0]
tau_late = 1.0 / np.log(gap[6] / gap[7])
assert abs(tau_late / tau - 1) < 1e-3

# Growth without dissolution follows the logarithmic law.
no_loss = integrate(0.0, R0, 0.0, clean_time, times=times)
assert np.max(np.abs(no_loss.y[0] - L * np.log(1 + R0 * times / L))) < 1e-7

# Arrival times within a chosen band, against event detection.
t_bare = tau * np.log((ratio - 1) / (ratio * (1 - np.exp(-band / L))))
t_thick = tau * np.log((np.exp(thick_start / L) - ratio)
                       / (ratio * (np.exp(band / L) - 1)))
for x0, target, predicted in ((0.0, root - band, t_bare),
                              (thick_start, root + band, t_thick)):
    hit = integrate(x0, R0, k, 30.0, target=target).t_events[0]
    assert len(hit) == 1 and abs(hit[0] - predicted) < 1e-5

# Shifts on doubling each rate, from new numerical roots.
shift_growth = steady_root(2 * R0, k) - root
shift_loss = steady_root(R0, 2 * k) - root
assert abs(shift_growth - L * np.log(2)) < 1e-11
assert abs(shift_loss + L * np.log(2)) < 1e-11

# A thick film thins at nearly the dissolution rate.
thick_rate = net_rate(thick_start, R0, k)
assert abs(thick_rate / (-k) - 1) < 0.02

# Equal rates: the film decays towards zero but is still present.
equal = integrate(x_s, k, k, clean_time, times=[clean_time]).y[0][-1]
assert equal > 0
assert abs(equal - thickness(clean_time, x_s, k, k)) < 1e-8

# Depleted bath: stripping time by event detection.
r_low = R0_depleted / k
t_strip = tau * np.log((np.exp(x_s / L) - r_low) / (1 - r_low))
hit = integrate(x_s, R0_depleted, k, 30.0, target=0.0).t_events[0]
assert len(hit) == 1 and abs(hit[0] - t_strip) < 1e-5

# Stepwise oxide ledger that never removes more oxide than is present.
dt = 1e-3
film, formed_total, formed_late = x_s, 0.0, 0.0
steps = int(round(clean_time / dt))
for step in range(steps):
    added = R0_depleted * np.exp(-film / L) * dt
    film = film + added
    film -= min(k * dt, film)
    formed_total += added
    if step >= steps - 1000:
        formed_late += added
late_rate = formed_late / (1000 * dt)
formed_formula = k * t_strip - x_s + R0_depleted * (clean_time - t_strip)
assert film == 0.0
assert abs(late_rate - R0_depleted) < 1e-9
# First-order time stepping leaves an error of order k*dt.
assert abs(formed_total - formed_formula) < 2e-3

print(f"Decay length L: {L:.2f} nm")
print(f"Extrapolated oxidation rate R0: {R0:.1f} nm/min")
print(f"Dissolution rate k: {k:.2f} nm/min")
print(f"Wafer consumed per oxide formed g: {g:.2f}")
print(f"Rate ratio R0/k: {ratio:.1f}")
print(f"ln(R0/k): {np.log(ratio):.4f}")
print(f"Steady thickness, formula: {x_s:.4f} nm")
print(f"Steady thickness, numerical root: {root:.4f} nm")
print(f"Steady thickness, formula: {10 * x_s:.3f} angstrom")
print(f"Slope of net rate at steady state: {slope:.4f} 1/min")
print(f"Relaxation time L/k: {tau:.4f} min")
print(f"Relaxation time from late history: {tau_late:.4f} min")
print(f"Thick starting film: {thick_start:.2f} nm")
print(f"Net rate at thick start: {thick_rate:.4f} nm/min")
for i, t in enumerate(times):
    print(f"t = {t:5.2f} min: from bare {histories[0.0][0][i]:.4f} nm, "
          f"from thick {histories[thick_start][0][i]:.4f} nm")
for x0, name in ((0.0, "bare"), (thick_start, "thick film")):
    print(f"Gap to steady thickness after {clean_time:.0f} min from {name}: "
          f"{abs(histories[x0][0][-1] - root):.1e} nm")
print(f"Band around steady thickness: {band:.3f} nm")
print(f"Time to band from bare: {t_bare:.3f} min")
print(f"Time to band from thick film: {t_thick:.3f} min")
print(f"Shift on doubling R0: {shift_growth:+.4f} nm")
print(f"Shift on doubling k: {shift_loss:+.4f} nm")
print(f"No-dissolution thickness at {clean_time:.0f} min: "
      f"{no_loss.y[0][-1]:.4f} nm")
print(f"Steady wafer recession rate g*k: {g * k:.4f} nm/min")
for x0, name in ((0.0, "bare"), (thick_start, "thick film")):
    print(f"Wafer loss in {clean_time:.0f} min from {name}: "
          f"{g * histories[x0][1][-1]:.4f} nm")
print(f"Equal rates, film left after {clean_time:.0f} min: {equal:.3e} nm")
print(f"Depleted bath R0: {R0_depleted:.2f} nm/min")
print(f"Depleted bath ratio R0/k: {r_low:.2f}")
print(f"Depleted bath, L*ln(R0/k), not a thickness: "
      f"{L * np.log(r_low):.4f} nm")
print(f"Depleted bath, time to strip steady film: {t_strip:.3f} min")
print(f"Depleted bath, recession rate once bare: "
      f"{g * late_rate:.4f} nm/min")
print(f"Depleted bath, wafer loss in {clean_time:.0f} min, formula: "
      f"{g * formed_formula:.3f} nm")
print(f"Depleted bath, wafer loss in {clean_time:.0f} min, ledger: "
      f"{g * formed_total:.3f} nm")
print("checks complete")
```

Printed output:

```
Decay length L: 0.15 nm
Extrapolated oxidation rate R0: 40.0 nm/min
Dissolution rate k: 0.20 nm/min
Wafer consumed per oxide formed g: 0.45
Rate ratio R0/k: 200.0
ln(R0/k): 5.2983
Steady thickness, formula: 0.7947 nm
Steady thickness, numerical root: 0.7947 nm
Steady thickness, formula: 7.947 angstrom
Slope of net rate at steady state: -1.3333 1/min
Relaxation time L/k: 0.7500 min
Relaxation time from late history: 0.7499 min
Thick starting film: 1.50 nm
Net rate at thick start: -0.1982 nm/min
t =  0.01 min: from bare 0.1936 nm, from thick 1.4980 nm
t =  0.10 min: from bare 0.4878 nm, from thick 1.4802 nm
t =  0.50 min: from bare 0.6875 nm, from thick 1.4013 nm
t =  1.00 min: from bare 0.7491 nm, from thick 1.3038 nm
t =  2.00 min: from bare 0.7840 nm, from thick 1.1172 nm
t =  4.00 min: from bare 0.7940 nm, from thick 0.8582 nm
t =  6.00 min: from bare 0.7947 nm, from thick 0.8001 nm
t =  7.00 min: from bare 0.7947 nm, from thick 0.7962 nm
t = 10.00 min: from bare 0.7947 nm, from thick 0.7948 nm
Gap to steady thickness after 10 min from bare: 2.4e-07 nm
Gap to steady thickness after 10 min from thick film: 2.7e-05 nm
Band around steady thickness: 0.010 nm
Time to band from bare: 2.052 min
Time to band from thick film: 5.525 min
Shift on doubling R0: +0.1040 nm
Shift on doubling k: -0.1040 nm
No-dissolution thickness at 10 min: 1.1833 nm
Steady wafer recession rate g*k: 0.0900 nm/min
Wafer loss in 10 min from bare: 1.2576 nm
Wafer loss in 10 min from thick film: 0.5826 nm
Equal rates, film left after 10 min: 4.834e-05 nm
Depleted bath R0: 0.10 nm/min
Depleted bath ratio R0/k: 0.50
Depleted bath, L*ln(R0/k), not a thickness: -0.1040 nm
Depleted bath, time to strip steady film: 4.492 min
Depleted bath, recession rate once bare: 0.0450 nm/min
Depleted bath, wafer loss in 10 min, formula: 0.294 nm
Depleted bath, wafer loss in 10 min, ledger: 0.294 nm
checks complete
```
